# Crossed electric and magnetic fields and the end of optical-phonon streaming

In a cold, pure semiconductor an electron can accelerate freely until its kinetic energy equals one optical-phonon energy $\hbar\omega_0$. It then emits a phonon, drops back nearly to rest and starts again. This cycle is called streaming. The problem asks what a magnetic field perpendicular to the electric field does to it.

Gaussian units are used. The electron has charge $-e$ (with $e>0$) and, unless stated otherwise, a constant isotropic mass $m$. The fields are uniform and static, $\mathbf E=-E\hat{\mathbf x}$ and $\mathbf B=B\hat{\mathbf z}$ with $E,B>0$, so the electric force points along $+x$. $\mathbf E$ is the total field acting on the electron, including any field from charge at the sample edges. The threshold speed $v_0$ is defined by $\tfrac12 mv_0^2=\hbar\omega_0$. The lattice is cold enough that no phonons are absorbed. Motion is classical and non-relativistic, and collisions are ignored until part (e).

## (a) An electron starts at rest. Find its speed as a function of time.

**Solution.** The force is $-e(\mathbf E+\mathbf v\times\mathbf B/c)$, with $\mathbf v\times\mathbf B=(v_yB,-v_xB,0)$. Hence

$$m\dot v_x=eE-\frac{eB}{c}v_y,\qquad m\dot v_y=\frac{eB}{c}v_x,\qquad m\dot v_z=0 .$$

Define $\omega_c=eB/(mc)$ and $v_d=cE/B$. Then $eE/m=\omega_cv_d$, and

$$\dot v_x=-\omega_c(v_y-v_d),\qquad \dot v_y=\omega_cv_x .$$

Differentiating the first equation and inserting the second gives $\ddot v_x=-\omega_c^2v_x$. The initial values are $v_x(0)=0$ and $\dot v_x(0)=\omega_cv_d$, so

$$v_x=v_d\sin\omega_ct,\qquad v_y=v_d-\frac{\dot v_x}{\omega_c}=v_d(1-\cos\omega_ct).$$

The squared speed is

$$v^2=v_d^2\left[\sin^2\omega_ct+1-2\cos\omega_ct+\cos^2\omega_ct\right]=2v_d^2(1-\cos\omega_ct)=4v_d^2\sin^2\frac{\omega_ct}{2},$$

and therefore $v=2v_d|\sin(\omega_ct/2)|$. In velocity space the electron runs round a circle of radius $v_d$ centred on the drift velocity $v_d\hat{\mathbf y}$. The circle passes through the origin because the electron started there.

## (b) For which magnetic fields does this electron never reach $v_0$?

**Solution.** The peak speed is $2v_d=2cE/B$, at $\omega_ct=\pi$. The threshold is never reached if and only if $2cE/B<v_0$, that is

$$B>B_c=\frac{2cE}{v_0}.$$

At $B=B_c$ the electron just touches $v_0$. In SI units the drift speed is $E/B$, and the condition becomes $B>2E/v_0$; the factor $c$ belongs to the Gaussian form.

Physically, the magnetic force does no work, but it turns the electron. After half a turn the electron moves against the electric force and gives its energy back. A stronger $B$ turns it sooner, after a smaller gain. From here on $b=B/B_c$, so that $2v_d=v_0/b$.

## (c) Use conservation laws to extend the result to the band $\varepsilon(1+\alpha\varepsilon)=p^2/2m$.

**Solution.** Now $\mathbf v=\nabla_{\mathbf p}\varepsilon$, while the force law for $\dot{\mathbf p}$ is unchanged. The magnetic force does no work, so $\dot\varepsilon=eEv_x$. The $y$ component is $\dot p_y=(eB/c)v_x$. Integrating both from rest at $x=0$,

$$\varepsilon=eEx,\qquad p_y=\frac{eB}{c}x\quad\Rightarrow\quad \varepsilon=v_dp_y\le v_dp .$$

Let $p_0$ be the momentum at energy $\hbar\omega_0$. Reaching threshold requires $\hbar\omega_0\le v_dp_0$, so it is impossible when $v_d<\hbar\omega_0/p_0$.

For the converse, the orbit $\varepsilon=v_dp_y$ cuts the positive $p_y$ axis where $\varepsilon/p=v_d$. In this band

$$\frac{\varepsilon}{p}=\sqrt{\frac{\varepsilon}{2m(1+\alpha\varepsilon)}}$$

rises with $\varepsilon$. If $v_d\ge\hbar\omega_0/p_0$, and $v_d<1/\sqrt{2m\alpha}$ so that the orbit is closed, the energy at that crossing is therefore at least $\hbar\omega_0$. The electron does get there. It could stop on the orbit only where $\mathbf v=v_d\hat{\mathbf y}$, which would need $vp=\varepsilon$. But differentiating the band relation gives $v=p/[m(1+2\alpha\varepsilon)]$, so

$$vp=\frac{2\varepsilon(1+\alpha\varepsilon)}{1+2\alpha\varepsilon}>\varepsilon .$$

If instead $v_d\ge1/\sqrt{2m\alpha}$, the orbit is open: $p_x^2=p^2-p_y^2=2m\varepsilon+(2m\alpha-v_d^{-2})\varepsilon^2$ is positive for every $\varepsilon>0$, so $v_x$ never returns to zero and the energy rises past $\hbar\omega_0$.

The critical field is thus $cEp_0/\hbar\omega_0$. With $p_0=\sqrt{2m\hbar\omega_0(1+\alpha\hbar\omega_0)}$ and $\sqrt{2m/\hbar\omega_0}=2/v_0$,

$$B_c^{(\alpha)}=\frac{2cE}{v_0}\sqrt{1+\alpha\hbar\omega_0},$$

where $v_0$ is still the parabolic value $\sqrt{2\hbar\omega_0/m}$. For $\alpha=0$ this is the result of (b).

## (d) Let emission at threshold be instantaneous, for a parabolic band. Find the flight time, mean velocity and power for $B<B_c$. What changes at $B_c$?

**Solution.** Each flight starts at rest and ends when $2v_d\sin(\omega_ct_0/2)=v_0$, so $\sin(\omega_ct_0/2)=b$. Let $t_E=mv_0/(eE)$ be the flight time without magnetic field. Then $\omega_ct_E=Bv_0/(cE)=2b$, and

$$t_0=\frac{2}{\omega_c}\arcsin b=t_E\,\frac{\arcsin b}{b}.$$

The distance along the force follows from energy, $eEx_0=\tfrac12mv_0^2$, so

$$\bar v_x=\frac{x_0}{t_0}=\frac{mv_0^2}{2eEt_0}=\frac{v_0}{2}\frac{t_E}{t_0}.$$

Across the force, with $\theta=\omega_ct_0=2\arcsin b$,

$$\bar v_y=\frac{1}{t_0}\int_0^{t_0}v_d(1-\cos\omega_ct)\,dt=v_d\left(1-\frac{\sin\theta}{\theta}\right).$$

The mean power taken from the field is $P=eE\bar v_x=\hbar\omega_0/t_0$, one phonon per flight.

For $b\to0$, $t_0\to t_E$ and $\bar v_x\to v_0/2$, the average of a uniformly rising speed. For $b\to1$ from below, $\arcsin b\to\pi/2$, and

$$t_0\to\frac{\pi}{2}t_E,\qquad \bar v_x\to\frac{v_0}{\pi},\qquad P\to\frac{2\hbar\omega_0}{\pi t_E}.$$

These limits are finite, because the electron goes round its velocity circle at the constant rate $\omega_c$ and does not linger near the top. Above $B_c$ the circle is completed without emission. Over a full period $v_x$ averages to zero and $v_y$ to $v_d$. So $\bar v_x$ and $P$ jump to zero at $B_c$, while $\bar v_y$ is continuous: at $\theta=\pi$ it equals $v_d=v_0/2$ from both sides.

## (e) What if the electron does not start at rest, is scattered, or the fields are not quite perpendicular?

**Solution.** *Initial velocity.* By the equations in (a), $\mathbf v_\perp-v_d\hat{\mathbf y}$ rotates with constant length and $v_z$ is constant. For initial velocity $\mathbf u$ the peak speed over a full turn is

$$v_{\max}=\sqrt{u_z^2+\left(v_d+|\mathbf u_\perp-v_d\hat{\mathbf y}|\right)^2}.$$

Let $\mathcal R$ be the rotation about $z$ through $\omega_ct$. Then $\mathbf v=\mathcal R\mathbf u+v_d(\hat{\mathbf y}-\mathcal R\hat{\mathbf y})$, which gives $v_{\max}\le u+2v_d$. Equality holds for $\mathbf u=-u\hat{\mathbf y}$. All starting directions at speed $u<v_0$ are therefore safe if and only if $u+v_0/b<v_0$, or

$$B>\frac{B_c}{1-u/v_0}.$$

*One elastic collision.* An electron that started at rest has speed at most $2v_d$ when it is hit, and a new direction afterwards. The bound then gives a peak of at most $4v_d$, attained if the velocity is reversed at the top of the arch. Immunity to one arbitrary elastic collision needs $4v_d<v_0$, or $B>2B_c$.

*Trapping below $B_c$.* An electron with $\mathbf u=v_d\hat{\mathbf y}$ keeps that velocity, and stays below threshold if $v_d<v_0$, that is $B>B_c/2$. Around it, for $u_z=0$, lies a disc of trapped velocities, $|\mathbf u_\perp-v_d\hat{\mathbf y}|<v_0-v_d$. The origin enters this disc when $v_d<v_0-v_d$, which is again $B>B_c$. Between $B_c/2$ and $B_c$ some electrons can be trapped while those starting at rest still stream.

*Tilt.* If $\mathbf E$ is turned by a small angle $\delta$ towards the $B$ axis, a force $eE\sin\delta$ acts along $z$, where the magnetic field cannot turn the electron back. Then $v_z=(eE\sin\delta/m)t$, and threshold is reached no later than $t_E/\sin\delta$. With such a tilt, the protection found in (b) lasts only for a limited time. Elastic collisions do not restore it, since they can themselves bring an electron to threshold.

## (f) Emission is not instantaneous. Find its rate above threshold in a polar crystal, and how it alters the picture.

**Solution.** Take the coupling of the electron to phonon mode $\mathbf q$ in volume $V$ as $M_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}(a_{\mathbf q}+a^\dagger_{-\mathbf q})$. For a fixed charge, completing the square lowers the energy by $|M_q|^2/\hbar\omega_0$ per mode. Electrostatics gives the same lowering. The field energy per mode is $2\pi e^2/(\epsilon Vq^2)$, and lattice polarization changes $\epsilon$ from the high-frequency value $\epsilon_\infty$ to the static value $\epsilon_s$. Equating the two,

$$|M_q|^2=\frac{2\pi e^2\hbar\omega_0\kappa}{Vq^2},\qquad \kappa=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}.$$

The golden rule for $\mathbf k\to\mathbf k-\mathbf q$, with $\mu$ the cosine between $\mathbf k$ and $\mathbf q$, reads

$$W=\frac{2\pi}{\hbar}\frac{V}{4\pi^2}\int q^2dq\int d\mu\,|M_q|^2\,\delta\!\left(\frac{\hbar^2kq\mu}{m}-\frac{\hbar^2q^2}{2m}-\hbar\omega_0\right).$$

The delta function gives $1/(\hbar vq)$, since $\hbar k=mv$. The powers of $q$ combine to $1/q$, and $q$ runs from $k-k'$ to $k+k'$, where $k'$ is the final wave number:

$$W=\frac{e^2\omega_0\kappa}{\hbar v}\ln\frac{k+k'}{k-k'},\qquad \frac{k'}{k}=\sqrt{\frac{x}{1+x}},\qquad \varepsilon=(1+x)\hbar\omega_0 .$$

For small $x$ the logarithm is $2\sqrt x$, so the rate starts from zero at threshold and electrons overshoot. Without magnetic field, $v=v_0s$ with $s=t/t_E$ and $x=s^2-1$. The probability of not yet having emitted is $S=\exp(-t_E\int_1^sW\,ds')$, and the mean overshoot is

$$\bar x=\int_0^\infty S\,dx=\int_1^\infty2s\,S\,ds .$$

An electron with overshoot $x$ is relaunched with energy $x\hbar\omega_0$, hence with speed $v_0\sqrt x$ rather than at rest.

Just below $B_c$ the time above threshold is short and an arch may pass without emission. With phase $\varphi=\omega_ct$ and $x=\sin^2(\varphi/2)/b^2-1$, the emission probability in one arch from rest is $1-e^{-H}$, where $H=\omega_c^{-1}\int W\,d\varphi$ over the part with $x>0$. Half of the arches emit when $H=\ln2$.

## (g) Evaluate the results for cold, pure GaAs at 10 K in a field of 0.5 kV/cm, and judge the neglected effects.

**Solution.** The material inputs are rough typical values: $m=0.067$ free-electron masses, $\hbar\omega_0=36$ meV, $\alpha=0.6$ eV$^{-1}$, $\epsilon_\infty=10.9$, $\epsilon_s=12.9$. The third figure of the dielectric constants is a choice of model input, not a claim of accuracy.

The threshold speed is $v_0=\sqrt{2\hbar\omega_0/m}=4.35\times10^7$ cm/s. In SI form,

$$B_c=\frac{2\times5\times10^4\ \text{V/m}}{4.35\times10^5\ \text{m/s}}=0.230\ \text{T}=2300\ \text{gauss}.$$

Without magnetic field the flight lasts $t_E=3.31$ ps and covers $36\ \text{meV}/(eE)=720$ nm. For instantaneous emission and a fresh start from rest after each phonon, the formulas of (d) give, at fixed $E$:

| $B/B_c$ | $t_0$ (ps) | $\bar v_x$ ($10^7$ cm/s) | $\bar v_y$ ($10^7$ cm/s) |
|---|---|---|---|
| 0.30 | 3.36 | 2.14 | 0.44 |
| 0.60 | 3.55 | 2.03 | 0.92 |
| 0.90 | 4.12 | 1.75 | 1.57 |
| 0.99 | 4.78 | 1.51 | 1.98 |
| $\to1$ | 5.20 | 1.38 | 2.17 |

The last one per cent in $B$ still adds 0.42 ps, because $\arcsin b\approx\pi/2-\sqrt{2(1-b)}$ has infinite slope at $b=1$. In the same idealization, the power per electron falls from 10.9 meV/ps at $B=0$ to 6.9 meV/ps just below $B_c$, then to zero. At $1.5B_c$ the peak energy is $36/1.5^2=16$ meV.

*Band shape and emission.* Nonparabolicity raises $B_c$ by 1.1%. Numerical integration in (f) puts the half-emission point at $0.99B_c$, so for a start at rest the finite rate hardly blurs the edge. Relaunch matters more. For a first flight from rest at $B=0$, the mean overshoot is 9.0 meV, or $\bar x=0.25$, which corresponds to a relaunch speed $0.50v_0$. By (e), safety for every direction at that speed needs $2.0B_c$. If the magnetic field is switched on while electrons are already streaming, even this does not protect all of them, because many are moving faster at that moment. In a steady field above $B_c$, an electron that starts at rest and is not scattered never emits and so is never relaunched.

Below $B_c$, relaunch can end the streaming. At $0.9B_c$ the disc of trapped velocities in (e) covers speeds from $0.11v_0$ to $v_0$ along $+y$. An overshoot of $(0.111)^2\times36\approx0.44$ meV is then enough to trap an electron relaunched in that direction. Polar emission favours small $q$ and hence forward relaunch, though only weakly when the overshoot is small. Near the top of the arch forward means mostly $+y$. Without collisions to free the trapped electrons, the mean velocity along the force and the power therefore decay with time, quickly near $B_c$ and more slowly at lower fields where trapping is still possible. The table therefore describes the idealized cycle, not a steady state of GaAs. Even at $0.30B_c$, where trapping is impossible, relaunch at nonzero speed changes the mean velocities.

*Temperature and collisions.* At 10 K the thermal speed $\sqrt{3k_BT/m}$ is $0.19v_0$, which needs $1.23B_c$. A rough mobility $\mu$ of $2\times10^5$ cm²/Vs gives a momentum relaxation time $\tau=\mu m/e=7.6$ ps. Weak small-angle deflections can be much more frequent than this suggests. This $\tau$ also belongs to thermal electrons near 1 meV. If ionized impurities limit the mobility, it grows by about a factor of 100 between 1 meV and 36 meV, so collisions fall mostly at the slow start of the arch and the estimate below holds only for the constant-rate model. If scattering is modelled as collisions that fully randomize the direction, at a constant rate $1/\tau$, the chance of reaching the top of the arch at $B_c$, after 5.2 ps, without a collision is $e^{-5.2/7.6}\approx0.5$. At 300 K, with a rough 8000 cm²/Vs, $\tau=0.30$ ps and that chance is about $4\times10^{-8}$. The phonon occupation, negligible at 10 K, is then 0.33. At this electric field the ballistic result does not describe GaAs at room temperature.

*Geometry.* In a long bar, edge charge builds up until no current flows across it. In the Drude model $mv/\tau=eE_x$, and the Hall field is $vB/c=\omega_c\tau E_x$. The total field is then $\sqrt{1+(\omega_c\tau)^2}=4.7$ times the applied one at $B=0.23$ T, and that field no longer keeps electrons below threshold. The Drude model ignores phonon emission and overestimates the effect here: its drift speed $eE_x\tau/m$ would be $1.0\times10^8$ cm/s, more than twice $v_0$. If emission keeps the mean speed below $v_0$, and the Hall field is still estimated as $vB/c$, then at $B_c$ it is less than $v_0B_c/c=2E_x$, and the total field is less than $\sqrt5\approx2.2$ times the applied one. Concentric contacts on a disc avoid the Hall field, since the transverse current can circulate. The applied field is then radial and weakens outwards, so $B_c$ varies with radius unless the ring between the contacts is narrow. A tilt of 1° gives a latest threshold time of 190 ps, long after the first collision is likely.

*Other limits.* The Landau spacing $\hbar\omega_c$ at $B_c$ is 0.40 meV, small beside 36 meV, so a classical orbit describes the mean motion well. The edge is less sharp than this ratio suggests. An electron starting in the lowest Landau state, the closest match to rest, reaches the top of the arch with an energy spread of $\sqrt{\hbar\omega_0\,\hbar\omega_c}=3.8$ meV, which blurs $B_c$ by about 5%. At a density of $10^{14}$ cm$^{-3}$ the Fermi energy is 0.12 meV, below $k_BT=0.86$ meV, so degeneracy is weak. The upper valleys, roughly 0.3 eV up, and the gap, roughly 1.5 eV, lie 8 and 42 phonon energies away. The potential drops by the gap over 30 μm, far too thick a barrier for interband tunnelling to matter.

For real GaAs, then, 0.23 T is the ballistic limit for electrons starting at rest. A single elastic collision can double the field needed for safety, and repeated collisions can raise it further. Below the limit, relaunch after overshoot can trap electrons, so steady streaming weakens before $B_c$ is reached. Together these effects replace the sharp jump by a gradual fall. The critical field for a start at rest still scales as $E$ in stronger electric fields, though the Landau blur of the edge grows as $\sqrt E$, to about 17% at 5 kV/cm. The streaming cycle below $B_c$, however, does not survive at high electric fields. By the rate in (f), phonon emission removes on average an energy $\hbar\omega_0W/v$ per unit path. For the inputs above this never exceeds about $e\times3$ kV/cm. In stronger fields, electrons moving along the force without a magnetic field gain energy on average faster than they lose it. They then run away from the threshold towards the upper valleys, and the streaming picture fails. Because emission is random, the onset is gradual, and a few per cent of the electrons already escape within 10 ps at 2 kV/cm.

Numbers in the example were calculated in double precision.
